# Bridge-crossing correction for absorption in finite-step Brownian simulation

An oxygen molecule starts 500 nm from an absorbing silicon interface and diffuses for 40 ms. A simulation with ten Gaussian steps, which removes the molecule when a step ends behind the interface, gives a survival probability of 0.766. The diffusion equation gives 0.693. The Gaussian steps have the correct distribution, and using more molecules does not remove the difference. What is missing is the set of paths that touch the interface during a step and are back in the oxide at its end.

## Model and scheme

Let $x>0$ be the distance from a flat wall at zero. The particle has constant diffusivity $D$ and constant drift velocity $v$, positive away from the wall. First contact removes it with certainty. In a time $\Delta t$ a free particle moves by

$$
y=x+v\Delta t+\sigma\xi,\qquad \sigma^2=2D\Delta t,
$$

where $\xi$ is a standard normal number. If $y\le0$, the continuous path has crossed the wall. If $y>0$, it may still have touched it, with probability

$$
P(x,y)=\exp\!\left(-\frac{xy}{D\Delta t}\right)=\exp\!\left(-\frac{2xy}{\sigma^2}\right).
$$

The second form guards against a wrong factor of two when a code stores the variance instead of $D$.

```
given x > 0, D, v, dt
for each step:
    y = x + v*dt + sqrt(2*D*dt)*normal()
    if y <= 0:
        record absorption in this step; stop
    if uniform() < exp(-x*y/(D*dt)):
        record absorption in this step; stop
    x = y
```

The uniform number lies between 0 and 1 and is independent of the normal number and of all earlier draws. In three dimensions $x$ and $y$ are distances along the wall normal. With a flat wall and independent normal and lateral motion, the lateral coordinates do not enter the test.

For one move from 100 to 150 nm in 4 ms with $D=3\times10^6$ nm²/s,

$$
D\Delta t=12\,000\ \mathrm{nm^2},\qquad
\frac{xy}{D\Delta t}=\frac{15\,000}{12\,000}=1.25,\qquad
P=e^{-1.25}=0.287.
$$

More than a quarter of such moves must be removed, although both ends lie well inside the oxide.

## Derivation of the crossing probability

Take $v=0$ first. The free probability density after time $t$ is

$$
G_t(y-x)=\frac{1}{\sqrt{4\pi Dt}}
\exp\!\left[-\frac{(y-x)^2}{4Dt}\right].
$$

The density $q_t(y|x)$ of particles that have not touched the wall obeys $\partial_tq=D\partial_y^2q$ for $y>0$, vanishes at $y=0$, and starts as a unit point source at $x$. These conditions are met by

$$
q_t(y|x)=G_t(y-x)-G_t(y+x).
$$

Each term solves the diffusion equation. At $y=0$ they cancel because $G_t$ is even. The source of the second term lies at $-x$, outside the physical region, so it does not alter the initial condition there.

The density of paths that end at $y$ after touching the wall is the free density minus the untouched one:

$$
G_t(y-x)-q_t(y|x)=G_t(y+x).
$$

This also has a path interpretation: reflecting the part of a path after its first contact turns a touching path from $x$ to $y$ into a path from $x$ to $-y$, with equal weight.

The conditional crossing probability for given end points is the ratio of the touching density to the free density. The prefactors cancel:

$$
P=\frac{G_{\Delta t}(y+x)}{G_{\Delta t}(y-x)}
=\exp\!\left[-\frac{(y+x)^2-(y-x)^2}{4D\Delta t}\right].
$$

Since $(y+x)^2-(y-x)^2=4xy$, this is the stated result. If either end approaches the wall, $P$ tends to one. If $xy\gg D\Delta t$, contact is unlikely. At $x=y=\sigma$ the exponent is $-2$ and $P=0.135$, so one step width from the wall is not yet a safe distance.

### Constant drift

For $v\ne0$ the density obeys $\partial_tp=D\partial_y^2p-v\partial_yp$. Write $p=Eq$ with

$$
E=\exp\!\left[\frac{v(y-x)}{2D}-\frac{v^2t}{4D}\right],
\qquad
\partial_yE=\frac{v}{2D}E,\qquad
\partial_tE=-\frac{v^2}{4D}E.
$$

The right-hand side of the drift equation becomes

$$
E\left[Dq''+vq'+\frac{v^2}{4D}q-vq'-\frac{v^2}{2D}q\right]
=E\left[Dq''-\frac{v^2}{4D}q\right].
$$

The left-hand side is $E[\partial_tq-v^2q/(4D)]$. The two agree when $\partial_tq=Dq''$. The factor $E$ is one at the initial point source and preserves the zero at the wall. It therefore multiplies both the free and the untouched densities, and cancels from $P$. Drift changes where a proposal lands, but not the crossing probability once both ends are known.

This was tested against finite-difference propagators with the wall present and with it far away, in dimensionless units with $D=0.8$, $\Delta t=1.5$ and $x=0.8$. For $y=0.4$, 1.2 and 2.0, and drifts 0 and 0.7, the grid values differ from the formula by at most about $1.4\times10^{-4}$.

## Why the step length drops out

The algorithm proposes $y$ with the free density and keeps it with probability $1-P$. The density of survivors after one step is the product of the two, which is the density of the continuously absorbed process. By the Markov property, the next step depends only on the present position. Path segments in different steps are independent once their end points are fixed, so each needs its own uniform number. Repeating the step gives the joint law of survivor positions at all step times, for any $\Delta t$.

For $v=0$, integrating the untouched density over final positions gives the survival probability after time $T$. Put $a=x_0/\sqrt{4DT}$, where $x_0$ is the starting distance, and scale lengths by $\sqrt{4DT}$:

$$
S=\frac1{\sqrt\pi}\left(
\int_{-a}^{\infty}e^{-u^2}du-
\int_a^{\infty}e^{-u^2}du\right)
=\frac1{\sqrt\pi}\int_{-a}^{a}e^{-u^2}du
=\mathrm{erf}(a).
$$

In the example $\sqrt{4DT}=692.8$ nm, so $a=500/692.8=0.722$ and $S=0.6926$. Quadrature over all intermediate positions reproduces this value with 1, 10, 40 and 160 corrected steps. A run of the algorithm with 300,000 walkers and ten steps gives 0.6923, with a standard error of 0.0008.

## Error without the bridge test

The error can be derived for a uniform initial concentration and $v=0$. Let $X_j$ be the displacement towards the wall in step $j$, $S_j=X_1+\cdots+X_j$, and

$$
M_n=\max(0,S_1,\ldots,S_n).
$$

The end-point rule absorbs a particle starting at $x$ when $M_n\ge x$. The uptake per area divided by the concentration is a length, $U_n$:

$$
U_n=\int_0^\infty \mathrm{Prob}(M_n\ge x)\,dx=\langle M_n\rangle .
$$

To find this mean, separate two cases. If $S_n\le0$, the last position cannot raise the maximum, and $M_n=M_{n-1}$. If $S_n>0$, the zero in the maximum is irrelevant, and

$$
M_n=X_1+R,\qquad
R=\max(0,X_2,X_2+X_3,\ldots,X_2+\cdots+X_n).
$$

The increments are independent and equally distributed. Relabelling them cyclically, so that $X_1$ comes last, leaves $S_n$ unchanged and turns $R$ into $M_{n-1}$. Hence $R$ and $M_{n-1}$ have the same mean contribution from the cases $S_n>0$. By the same symmetry, $X_1$ contributes one $n$th of the contribution of $S_n$. Adding both cases,

$$
\langle M_n\rangle=\langle M_{n-1}\rangle+\frac{\langle S_n^+\rangle}{n},
\qquad S_n^+=\max(S_n,0).
$$

Since $S_k$ is normal with variance $k\sigma^2$,

$$
\langle S_k^+\rangle
=\int_0^\infty \frac{s\,e^{-s^2/(2k\sigma^2)}}{\sqrt{2\pi k\sigma^2}}\,ds
=\frac{k\sigma^2}{\sqrt{2\pi k\sigma^2}}
=\frac{\sigma\sqrt{k}}{\sqrt{2\pi}}.
$$

With $M_0=0$ the recursion gives

$$
U_n=\frac{\sigma}{\sqrt{2\pi}}\sum_{k=1}^{n}\frac1{\sqrt{k}}.
$$

The continuous uptake length follows from the absorbed fraction $1-\mathrm{erf}(a)=\mathrm{erfc}(a)$. Integration by parts gives $\int_0^\infty\mathrm{erfc}(u)\,du=1/\sqrt\pi$, so

$$
U=\sqrt{4DT}\int_0^\infty\mathrm{erfc}(u)\,du
=2\sqrt{\frac{DT}{\pi}}
=\frac{2\sqrt n\,\sigma}{\sqrt{2\pi}},
$$

where the last form uses $DT=n\sigma^2/2$. The deficit is

$$
U-U_n=\frac{\sigma}{\sqrt{2\pi}}\,b_n,\qquad
b_n=2\sqrt n-\sum_{k=1}^n\frac1{\sqrt k}.
$$

The difference between successive terms is

$$
b_n-b_{n-1}=\frac{2}{\sqrt n+\sqrt{n-1}}-\frac1{\sqrt n}
=\frac1{\sqrt n(\sqrt n+\sqrt{n-1})^2}.
$$

It is positive and approaches $1/(4n^{3/2})$, whose sum converges. Thus $b_n$ rises to a finite limit, known as $-\zeta(1/2)$, and the remainder is about $1/(2\sqrt n)$. Dividing the limit by $\sqrt{2\pi}$ gives

$$
U-U_n\longrightarrow c\,\sigma,\qquad c=0.5826.
$$

At fixed $T$ the uptake error therefore falls as $\sqrt{\Delta t}$: four times as many steps roughly halve it.

## Reading the numbers

The starting point, diffusivity and total time are fixed in this comparison. The columns $S$ and $U_n$ refer to the uncorrected rule.

| Steps | $\sigma$ (nm) | $S$ | $U_n$ (nm) |
|---|---|---|---|
| 1 | 489.9 | 0.846 | 195.4 |
| 10 | 154.9 | 0.766 | 310.3 |
| 40 | 77.5 | 0.733 | 348.2 |
| 160 | 38.7 | 0.714 | 368.9 |

The continuous values are $S=0.693$ and $U=390.9$ nm. With one step, half of the absorptions are missed: after first contact a driftless path is equally likely to end on either side of the wall. With ten steps the uptake deficit is $390.9-310.3=80.6$ nm, or 21% of the continuous value. With 160 steps it is still 5.6%.

For one starting point, the uncorrected survival can be expressed as an outward displacement of the starting point in the continuous formula. With 160 steps this displacement is $0.572\sigma$, close to $c\sigma$. The derivation above fixes only an average over starting points. That the displacement tends to $c\sigma$ for each fixed starting point is a known result for Gaussian steps, not derived here; the calculation checks it for one starting point.

Used as an estimate, it shows the cost of relying on small steps. The slope of the continuous survival is

$$
\frac{\partial S}{\partial x_0}
=\frac{2e^{-a^2}}{\sqrt\pi\sqrt{4DT}}
\approx9.7\times10^{-4}\ \mathrm{nm^{-1}}.
$$

An error of 0.001 then requires $\sigma\approx0.001/(0.583\times9.7\times10^{-4})\approx1.77$ nm. With $\Delta t=\sigma^2/(2D)$, this means about $8\times10^4$ steps. The corrected rule needs one step if only survival at $T$ is wanted.

## Cost and stability

The correction adds one exponential and one uniform number for each proposal with $y>0$. No path history is stored. If the test is skipped whenever $xy/(D\Delta t)>30$, the omitted killing probability is below $e^{-30}\approx10^{-13}$ per step.

There is no stability limit on $\Delta t$ in this model: the free displacement is sampled from its full distribution, and $P$ lies between zero and one. Test $y\le0$ first: a negative $y$ makes the exponent positive, and the exponential can overflow. Statistical error remains. For $N$ independent walkers the standard error is $\sqrt{S(1-S)/N}$.

## Failure modes

**Timing.** The scheme as written records in which step absorption occurred, not when within it. With this record alone, the step length sets the time resolution of the flux history, even though survival needs no such resolution.

**Adaptive steps.** The step length may be chosen from the current position before the displacement is drawn. Rejecting a proposal because its end point looks inconvenient and drawing again changes the distribution.

**Two walls.** Let $P_0$ and $P_L$ be the separate bridge probabilities for walls at 0 and $L$, and $P_{0L}$ the probability of touching both. For an end point between the walls, true survival is $1-P_0-P_L+P_{0L}$, whereas two independent tests give $(1-P_0)(1-P_L)$. The difference is $P_0P_L-P_{0L}$. Both terms lie between zero and the smaller of $P_0$ and $P_L$, so this smaller probability bounds the error for that move.

**Curvature and varying coefficients.** The derivation assumes a flat wall and constant coefficients. Otherwise the formula is in general a local approximation, and the safe choice is a step width small compared with the radius of curvature and with the distance over which $D$ or $v$ changes. If $D$ or $v$ varies, the Gaussian proposal is in general approximate too.

**Incomplete reaction.** If molecules at the wall react with a finite velocity $k$, contact no longer means removal. For $v=0$ the survival probability from $x$ obeys $\partial_tS=D\partial_x^2S$ with $\ell\,\partial_xS=S$ at $x=0$, where $\ell=D/k$. The solution is

$$
S=\mathrm{erf}\!\left(\frac{x}{2\sqrt{Dt}}\right)+F,\qquad
F=e^{x/\ell+Dt/\ell^2}\,
\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}+\frac{\sqrt{Dt}}{\ell}\right).
$$

To check it, let $g=e^{-x^2/(4Dt)}/\sqrt{\pi Dt}$. Completing the square gives $\partial_xF=F/\ell-g$, while the error function has slope $g$. Hence $\partial_xS=F/\ell$, which meets the wall condition because $S=F$ at $x=0$. A second derivative gives $D\partial_x^2S=DF/\ell^2-Dg/\ell$. In the time derivative, the terms proportional to $x$ from the two parts cancel, leaving the same expression. As $t\to0$ at $x>0$, $F\to0$ and $S\to1$.

## The oxide example beside a real film

The parameters are rough values for O$_2$ in thermal SiO$_2$ near 1473 K: $D=3\times10^{-8}$ cm²/s and $\ell=20$ nm, in a 2 µm film. With a rough parabolic growth constant of 0.05 µm²/h, growing such a film in dry oxygen would take about $2^2/0.05=80$ h, so the example is better read as a dry final stage after faster growth in steam. The finite reaction rate raises survival from 0.693 to 0.711, similar in size to the uncorrected time-step error at 160 steps. In thinner films the reaction matters more. For steady diffusion through a film of thickness $L$, with a fixed oxygen concentration at its outer surface, the flux is proportional to $1/(L+\ell)$. A perfectly absorbing interface therefore overstates it by the fraction $\ell/L$: 1% at 2 µm and 20% at 100 nm. The formula gives 100% at 20 nm, but real dry oxides thinner than about 20 to 30 nm grow faster than this model with constant $\ell$ predicts, so it should not be applied to them. A temperature 10 K higher, with a rough diffusion barrier of 1.2 eV, lowers survival by 0.015. The outer surface can change it by at most 0.0022, the probability of reaching that surface when the interface is ignored. Moving the wall by a hop length of 0.5 nm changes survival by 0.0005, and the film thickens by about $10^{-4}$ nm in 40 ms. With roughly two dissolved molecules per million SiO$_2$ units, treating them as independent is reasonable. Once the bridge test is in place, the roughly known diffusivity, the reaction rate and the temperature limit this prediction more than the time step does. The numerical output lists the values used here.

## Computed results

```
Bridge test, dimensionless: D=0.8, dt=1.5, x=0.8
  drift=0.0 y=0.4: grid 0.76587, formula 0.76593
  drift=0.0 y=1.2: grid 0.44924, formula 0.44933
  drift=0.0 y=2.0: grid 0.26356, formula 0.26360
  drift=0.7 y=0.4: grid 0.76584, formula 0.76593
  drift=0.7 y=1.2: grid 0.44919, formula 0.44933
  drift=0.7 y=2.0: grid 0.26350, formula 0.26360
Temperature 1473 K; D 3.0e-08 cm^2/s = 3.0e+06 nm^2/s
Film 2000 nm; start x0 500 nm; time 40 ms
sqrt(4DT) = 692.82 nm; exact survival = 0.692566
Exact uptake/concentration = 390.882 nm
One move: x=100 nm, y=150 nm, dt=4 ms, D dt=12000 nm^2
  xy/(D dt)=1.2500, kill probability=0.2865
Limiting uptake deficit/sigma = 0.582597
Step table: S=survival, U=uptake/concentration, shift=equivalent wall displacement
  n=1, dt=40.00 ms, sigma=489.90 nm
    S uncorrected=0.846283, corrected=0.692566, excess=0.153717
    U uncorrected=195.441 nm, deficit/sigma=0.3989, shift/sigma=0.4059
  n=10, dt=4.00 ms, sigma=154.92 nm
    S uncorrected=0.765882, corrected=0.692566, excess=0.073316
    U uncorrected=310.317 nm, deficit/sigma=0.5200, shift/sigma=0.5350
  n=40, dt=1.00 ms, sigma=77.46 nm
    S uncorrected=0.732681, corrected=0.692566, excess=0.040115
    U uncorrected=348.192 nm, deficit/sigma=0.5511, shift/sigma=0.5606
  n=160, dt=0.25 ms, sigma=38.73 nm
    S uncorrected=0.713506, corrected=0.692566, excess=0.020941
    U uncorrected=368.929 nm, deficit/sigma=0.5668, shift/sigma=0.5721
Random walk: 300000 walkers, 10 steps
  uncorrected: S=0.76645, standard error=0.00077
  corrected: S=0.69227, standard error=0.00084
Neglected effects (rough inputs): D/k=20 nm
  finite reaction rate: S=0.71111, finite volumes=0.71111, change=0.01855
  reach outer surface, no interface: probability=0.00220
  10 K hotter, barrier 1.2 eV: D ratio=1.0658, S change=-0.01542
  wall uncertain by hop 0.5 nm: S change=0.00048
  growth constant 0.05 um^2/h: interface motion=1.39e-04 nm
  O2 5.0e+16 cm^-3, SiO2 2.2e+22 cm^-3: ratio=2.3e-06
```
